# Image potential and donor ionisation energy in a dielectric nanowire

If the bulk donor energy is used for a thin semiconductor wire standing in air, the predicted free-carrier density can be wrong by a large factor. For the silicon-like wire of radius 5 nm treated below, the bulk value is 30 meV and the wire value is 188 meV. Quantum confinement alone gives 53 meV. Most of the rise comes from the polarisation charge on the wire surface, which must therefore enter the donor Hamiltonian.

## Model and result

The wire is an infinite cylinder of radius $R$ and permittivity $\epsilon_i$ in a medium of permittivity $\epsilon_o<\epsilon_i$ (both relative to vacuum). A singly charged donor sits on the axis. The electron has one isotropic band of mass $m^*$ and a hard wall at $\rho=R$. Define

$$C=\frac{e^2}{4\pi\epsilon_0},\quad U=\frac{C}{\epsilon_iR},\quad a^*=\frac{\hbar^2\epsilon_i}{m^*C},\quad Ry^*=\frac{C}{2\epsilon_ia^*},\quad u=\frac{R}{a^*},\quad \kappa=\frac{\epsilon_i}{\epsilon_o}.$$

The ionisation energy $E_I$ is the lowest subband edge $E_1$ minus the donor level $E_0$. For $R\gg a^*$,

$$E_I=Ry^*+\frac{C\,F(\kappa)}{\epsilon_iR}+\hbar\omega+O(R^{-2}),\qquad \hbar\omega\propto R^{-3/2}. \tag{1}$$

It is the excess over the bulk energy, $E_I-Ry^*$, that goes as $1/R$.

## Image potential of the cylinder

**Coulomb expansion.** The function $1/|\mathbf r-\mathbf r'|$ satisfies $\nabla^2G=-4\pi\delta(\mathbf r-\mathbf r')$. Insert
$$\delta(z)=\frac1\pi\int_0^\infty\!\cos kz\,dk,\qquad \delta(\varphi)=\frac1{2\pi}\sum_m e^{im\varphi},$$
and write $G=\frac{1}{2\pi^2}\sum_m\int_0^\infty dk\,\cos k(z-z')\,e^{im(\varphi-\varphi')}g_m(\rho)$. Then

$$\frac1\rho(\rho g_m')'-\Big(k^2+\frac{m^2}{\rho^2}\Big)g_m=-\frac{4\pi}{\rho}\delta(\rho-\rho').$$

Regularity on the axis and decay at infinity give $g_m=c\,I_m(k\rho_<)K_m(k\rho_>)$, where $\rho_<$ and $\rho_>$ are the smaller and larger of $\rho,\rho'$. The delta function requires a jump $-4\pi/\rho'$ in $g_m'$, so $ck(I_mK_m'-I_m'K_m)=-4\pi/\rho'$ at $x=k\rho'$. The Bessel equation makes $x(I_mK_m'-I_m'K_m)$ constant, and the small-$x$ forms ($I_0\to1$, $K_0\to-\ln x$, and similarly for $m\neq0$) fix it at $-1$. Hence $c=4\pi$ and

$$\frac1{|\mathbf r-\mathbf r'|}=\frac2\pi\sum_m\int_0^\infty\!dk\,\cos k(z-z')\,e^{im(\varphi-\varphi')}I_m(k\rho_<)K_m(k\rho_>). \tag{2}$$

**Matching.** Let a unit charge be inside, at $\rho'<R$. In each component with common factor $I_m(k\rho')/\epsilon_i$, the potential for $\rho'<\rho<R$ is $K_m(k\rho)+A_mI_m(k\rho)$, and outside it is $B_mK_m(k\rho)$. With $x=kR$, continuity of the potential and of $\epsilon\,\partial_\rho\phi$ reads

$$K_m+A_mI_m=B_mK_m,\qquad \epsilon_i(K_m'+A_mI_m')=\epsilon_oB_mK_m'.$$

Multiply the second equation by $K_m$ and replace $B_mK_m$ using the first:
$$\epsilon_iK_mK_m'+\epsilon_iA_mI_m'K_m=\epsilon_oK_mK_m'+\epsilon_oA_mI_mK_m'.$$
Collecting $A_m$ and using $K_m'=-|K_m'|$,

$$A_m(x)=\frac{(\epsilon_i-\epsilon_o)K_m|K_m'|}{\epsilon_iI_m'K_m+\epsilon_o|K_m'|I_m}. \tag{3}$$

$A_m$ is positive for $\epsilon_i>\epsilon_o$: the polarisation charge has the sign of the source. The solution is unique, because the difference $\chi$ of two decaying solutions has no source and obeys $\int\epsilon|\nabla\chi|^2dV=0$.

Equation (3) was tested in real space for $\kappa=11.7$, with the source at $\rho'=R/2$ and a surface point displaced by 0.7 rad and $0.4R$. The inner potential used the direct Coulomb term, the outer one the Bessel expansion. The inside-to-outside ratios of potential and normal displacement were both 1 to six decimals.

**The axial term.** For $m=0$, $I_0'=I_1$ and $K_0'=-K_1$, so the Wronskian is $I_0K_1+I_1K_0=1/x$. The denominator of (3) becomes $\epsilon_o/x+(\epsilon_i-\epsilon_o)I_1K_0$. Multiplying above and below by $x/\epsilon_o$,

$$A_0=\frac{(\kappa-1)\,xK_0K_1}{1+(\kappa-1)\,xI_1K_0}. \tag{4}$$

**Far field.** At small $x$, $xK_1\to1$ and $xI_1K_0\to0$, so $A_0\to(\kappa-1)K_0$. Equation (2) with the source on the axis and $\rho=R$ gives

$$\frac2\pi\int_0^\infty K_0(kR)\cos kz\,dk=\frac1{\sqrt{z^2+R^2}}. \tag{5}$$

The remainder of $A_0$ is less singular at $k=0$ and falls off faster in $z$. On the axis at $|z|\gg R$ the potential is therefore $\frac1{\epsilon_i|z|}[1+(\kappa-1)]=\frac1{\epsilon_o|z|}$. The surroundings alone screen distant charges. At $z=100R$ the computed potential is 1.008 times this limit.

## Energies entering the Hamiltonian

The donor's image attracts the electron with energy $-W$, where

$$W(\rho,z)=U\,\frac2\pi\int_0^\infty\!dx\,A_0(x)I_0(x\rho/R)\cos(xz/R),$$
$$W(0)=UF,\qquad F=\frac2\pi\int_0^\infty\!A_0\,dx. \tag{6}$$

The electron also meets its own image. When its charge is built up from $0$ to $-e$ through fractions $\lambda$, the image potential grows with $\lambda$, so the work contains $\int_0^1\lambda\,d\lambda=\tfrac12$:

$$\Sigma(\rho)=\frac U2S(\rho/R),\qquad S(r)=\frac2\pi\sum_m\int_0^\infty\!dx\,A_m(x)I_m^2(xr). \tag{7}$$

This energy is positive. On the axis every term but $m=0$ vanishes, so $S(0)=F$. To order $r^2$, $I_0^2\simeq1+x^2r^2/2$, while the two terms $m=\pm1$ each contribute $I_1^2\simeq x^2r^2/4$. Thus

$$S\simeq F+sr^2,\qquad s=\frac1\pi\int_0^\infty\!x^2(A_0+A_1)\,dx. \tag{8}$$

All $A_m$ are positive and each $I_m^2(xr)$ with $m\neq0$, like $I_0^2$, grows with $r$, so $S$ has its minimum on the axis.

Close to the wall the surface looks flat. For a plane, let the image charge be $q'$ and the charge seen from outside $q''$. Matching gives $(q+q')/\epsilon_i=q''/\epsilon_o$ and $q-q'=q''$, hence $q'=\gamma q$ with $\gamma=(\kappa-1)/(\kappa+1)$. At distance $d$ from the wall the image is $2d$ away, and with the factor one half $\Sigma\to\gamma C/(4\epsilon_id)$. The computed growth of $S$ between $d=0.04R$ and $0.02R$ is 1.025 times the plane value. The hard wall makes the electron density vanish fast enough for the mean of $1/d$ to be finite.

The donor has a self-image energy too, but its value is the same before and after ionisation. It cancels in $E_I$. The electron Hamiltonian is then

$$H=-\frac{\hbar^2}{2m^*}\nabla^2+\Sigma(\rho)-\frac{C}{\epsilon_ir}-W(\rho,z), \tag{9}$$

and $E_1$ is the lowest energy with the last two terms removed, since they vanish as $|z|\to\infty$. $\Sigma$ must be kept in both states; dropping it from one of them leaves an error of order $UF/2$.

**Scaling.** Measure lengths in $R$ and energies in $U$. The kinetic prefactor is $\hbar^2/(2m^*R^2U)=a^*/(2R)=1/(2u)$, and the potentials depend on $\kappa$ alone. Within this model, then,

$$E_I=U\,G(u,\kappa). \tag{10}$$

A strict $1/R$ law for $E_I$ would need a constant $G$. The next section shows how $G$ varies.

## Large radius

**Bound electron.** Its orbit has size $a^*\ll R$. Across it, (6) gives
$$W\simeq UF+U\frac2\pi\int_0^\infty\!A_0x^2dx\;\frac{\rho^2/4-z^2/2}{R^2}.$$
In a spherical state $\langle\rho^2\rangle=2\langle z^2\rangle$, so the second term averages to zero. The curvature of $\Sigma$ adds $Us\langle\rho^2\rangle/(2R^2)=Us\,a^{*2}/R^2$, because $\langle\rho^2\rangle=2a^{*2}$ in the hydrogenic ground state. This is of order $R^{-3}$. Hence

$$E_0=-Ry^*+\tfrac12UF-UF+O(R^{-3}). \tag{11}$$

At $R=50a^*$ the computed level agrees with the terms shown to 0.00005 $Ry^*$.

**Free electron.** An electron spread over the cross-section would have a kinetic energy of only order $\hbar^2/(m^*R^2)$, but its image energy would exceed the value on the axis by order $U\propto1/R$. In a two-dimensional oscillator state near the axis, both costs together are of order $R^{-3/2}$, as shown next. At large $R$ this is less than $1/R$, so the electron stays near the axis. From (7) and (8), $\tfrac12m^*\omega^2=Us/(2R^2)$. Using $\hbar^2/m^*=URa^*$,

$$\hbar\omega=\sqrt{\frac{\hbar^2}{m^*}\frac{Us}{R^2}}=U\sqrt{\frac su}. \tag{12}$$

The ground energy of a two-dimensional oscillator is $\hbar\omega$, so $E_1=\tfrac12UF+\hbar\omega+\dots$. The spread is $\langle\rho^2\rangle=\hbar/(m^*\omega)=R^2/\sqrt{su}$. The quartic part of $S$ then contributes an energy of order $U/u\propto R^{-2}$. Numerically, the remainder between $u=2000$ and $8000$ falls as $R^{-2.007}$.

**Difference.** Subtracting (11), the self-image terms $\tfrac12UF$ cancel and the whole donor attraction remains:

$$E_I=Ry^*+UF+U\sqrt{s/u}+O(R^{-2}), \tag{13}$$

which is (1). In terms of (10), $G=u/2+F+\sqrt{s/u}+O(1/u)$.

**Weak contrast.** For $\kappa\to1$ the denominator of (4) tends to 1. Since $K_0'=-K_1$, integration by parts gives $\int_0^\infty xK_0K_1dx=\tfrac12\int_0^\infty K_0^2dx$. Parseval's theorem applied to (5) with $R=1$ gives $\int_0^\infty dz/(1+z^2)=\frac2\pi\int_0^\infty K_0^2dk$, so the last integral is $\pi^2/4$ and

$$F\to\frac\pi4(\kappa-1). \tag{14}$$

The denominator of (4) exceeds 1 when $\kappa>1$, so (14) is an upper bound there. At $\kappa=11.7$ it gives 8.40, while the full integral is 5.44; the linear form should not be used for a semiconductor in air.

**Where the result fails.** If $\epsilon_o>\epsilon_i$, all $A_m$ change sign. The self-image then draws the free electron to the wall, and the expansion about the axis does not apply. In the opposite extreme, $R\ll a^*$, holding the electron within a length $R$ along the wire would cost about $U/(2u)\gg U$. It spreads over a longer distance, where the attraction is weaker than it is within $R$ of the donor. Between the formal radii $0.00025a^*$ and $0.0005a^*$ the computed $E_I$ varies as $R^{-0.47}$. Such radii have no physical meaning in this model, but they show that $1/R$ is not the limiting law at small radius.

## Numerical implementation

With $p=|K_m'|/K_m$ and $q=I_m'/I_m$ at $x$, (3) becomes

$$A_mI_m^2(xr)=\frac{(\kappa-1)p}{\kappa q+p}\,\big[K_m(x)I_m(xr)\big]\frac{I_m(xr)}{I_m(x)}.$$

Grouping the factors this way, with exponentially scaled Bessel functions, delays overflow at high $m$. The logarithm at $x\to0$ is softened by the substitution $x=(m+1)v^2/(1-v)$, $0<v<1$. For interpolation, use $(1-r^2)S(r)$: the plane-image law gives it the finite value $\gamma$ at $r=1$.

The ground state of (9) can be expanded in products of radial functions vanishing at the wall and Gaussians $e^{-\beta\zeta^2}$, $\zeta=z/R$. Both attractive terms then separate in $\rho$ and $z$ through

$$\frac1r=\frac2{\sqrt\pi}\int_0^\infty\!e^{-g^2(\rho^2+z^2)}dg,\qquad \int_{-\infty}^\infty\!e^{-p\zeta^2}\cos x\zeta\,d\zeta=\sqrt{\frac\pi p}\,e^{-x^2/4p},$$

where $p$ in the second integral is the sum of two Gaussian exponents. With $\epsilon_o=\epsilon_i$ and $R=20a^*$ this basis returns 0.99998 of the bulk energy $Ry^*$.

## Worked example: a silicon-like wire in air

Take the rough values $\epsilon_i=11.7$, $m^*=0.30\,m_0$, $\epsilon_o=1$. Then $a^*=2.064$ nm and

$$Ry^*=\frac{1440\ \text{meV nm}}{2\times11.7\times2.064\ \text{nm}}=29.8\ \text{meV}.$$

The integrals give $F=5.442$ and $s=1.276$. At $R=5$ nm, $u=2.423$ and $U=24.6$ meV, so

$$UF=133.9\ \text{meV},\qquad U\sqrt{s/u}=17.9\ \text{meV},$$
$$E_I\simeq29.8+133.9+17.9=181.6\ \text{meV}.$$

The full solution of (9) gives 188.2 meV (0.188 eV), so the formula is 3.5 % low. The agreement is partly a cancellation. The computed subband edge is 101.6 meV, against $67.0+17.9=84.9$ meV from the expansion. The donor level is $101.6-188.2=-86.6$ meV, against $-29.8+67.0-133.9=-96.7$ meV. Both levels lie too low in the expansion, by about 17 and 10 meV, and their difference is off by about 7 meV.

| $R$ (nm) | $E_I$ (meV) | formula (13) (meV) | $(E_I-Ry^*)R$ (meV nm) |
|---|---|---|---|
| 2 | 430 | 435 | 799 |
| 3 | 297 | 292 | 802 |
| 5 | 188 | 182 | 792 |
| 10 | 106 | 103 | 760 |
| 20 | 66 | 66 | 728 |

The last column would be constant for a pure $1/R$ law. It stays within 5 % of 765 meV nm while the radius changes tenfold, and the end points define an effective power of 1.04. Its limit at large $R$ is $CF/\epsilon_i=670$ meV nm. The approach is slow because the oscillator term is smaller than $UF$ by a factor that falls only as $R^{-1/2}$; it is still 7 % of $UF$ at 20 nm.

With mass, radius and wall held fixed at $R=5$ nm, setting $\epsilon_o=\epsilon_i$ reduces $E_I$ to 52.9 meV. The excess over bulk is then 23 meV instead of 158 meV, which identifies the dielectric mismatch as the main source of the rise.

**Effect on doping.** Let $N$ donors per unit length supply $n$ electrons to one subband. With $\lambda=\sqrt{2\pi\hbar^2/(m^*k_BT)}$ and chemical potential $\mu$ measured from the subband edge, non-degenerate statistics give $n=(2/\lambda)e^{\mu/k_BT}$. The ratio of neutral to ionised donors is $2e^{(\mu+E_I)/k_BT}$, the 2 counting spin. Since $n$ equals the number of ionised donors, $\mu$ drops out:

$$\frac{n^2}{N-n}=\frac{e^{-E_I/k_BT}}{\lambda}. \tag{15}$$

In bulk, $\lambda$ is replaced by $\lambda^3$ and $N$ is a volume density. At 300 K, $k_BT=25.85$ meV and $\lambda=7.86$ nm. A doping of $10^{17}$ cm$^{-3}$ puts one donor in every 127 nm of the 5 nm wire. With every donor on the axis, equation (15) gives 10 % ionised donors, against 88 % in bulk. Spreading the donors evenly over the cross-section raises the wire figure to about 13 %, because donors near the wall bind the electron less strongly. These figures keep one subband, one valley and the donor ground state only, and they treat each donor as isolated. Further subbands and valleys add free states, but they and the excited donor levels also add bound ones. In air, a donor's attraction halfway to its neighbour, 64 nm away, is still about 27 meV. This is close to $k_BT$, so free and weakly bound electrons are not sharply separated. The percentages are therefore rough.

## Relation to real wires

The example describes a thin silicon wire in air or vacuum whose surface holds no charge traps. For the carrier density this is a strong condition. A doping $N_D=10^{17}$ cm$^{-3}$ at $R=5$ nm amounts to only $N_DR/2=2.5\times10^{10}$ donors per cm$^2$ of surface, so traps of that density could capture every donor electron. For $E_I$, the surroundings matter most among the effects estimated here: silicon surfaces normally carry oxide. With a thick oxide of permittivity 3.9 in place of air, $E_I$ at 5 nm falls from 188 to 87 meV. A metal gate or a high-permittivity layer around the wire screens more strongly still and lies outside this estimate. For a thin oxide shell with air beyond it, the leading term $UF$ lies between its two values, because the electrostatic energy of a fixed charge decreases when the permittivity is raised anywhere. The rule $E_I\simeq Ry^*+(765\ \text{meV nm})/R$ thus summarises the model for bare wires with the present parameters, between 2 and 20 nm. For real wires it leaves out the corrections below, and these can grow as the wire gets thinner: the first-order central-cell shift reaches roughly 100 meV at 2 nm.

At $R=5$ nm these corrections are smaller than the effect of a thick oxide:

- **Valley masses.** For a wire along a cube axis of the crystal, with rough masses of $0.19\,m_0$ and $0.92\,m_0$, $E_I$ is 185 meV for valleys elongated across the wire (182 meV if their two cross-sectional masses are replaced by the harmonic mean $0.315\,m_0$) and about 198.5 meV for those elongated along it, each measured from its own subband edge.
- **Central cell.** A shallow donor in bulk silicon has roughly 45 meV, about 15 meV more than the model. A short-range potential shifts the level in proportion to the electron density at the donor, which is 1.61 times the bulk value. To first order this adds about 24 meV in the wire.
- **Donor position.** Repeating (11) for a donor at $R/2$ gives a change in $E_I$ of $\tfrac12U[S(\tfrac12)-F]=+5$ meV. This electrostatic estimate fails here, even in sign, because it omits the distortion of the orbit by the wall, which is only 2.5 nm away, little more than $a^*$. Solving the Hamiltonian in three dimensions with the donor at $R/2$ includes that distortion and gives a net change of about $-6$ meV. Nearer the wall the reduction is larger, roughly 24 meV at $0.9R$.
- **Wall leakage.** For a barrier $V=4$ eV (rough) and free mass outside, continuity of $\psi'/m$ makes the wave function extrapolate to zero at a distance $(m_0/m^*)\sqrt{\hbar^2/(2m_0V)}=0.33$ nm beyond the surface. That is 6.5 % of $R$. Moving the hard wall from 5 to 5.33 nm, with the dielectric surface fixed at 5.33 nm, lowers $E_I$ by about 1.5 meV. This indicates the scale of the leakage itself, apart from the image forces on the part of the electron that crosses the surface. The position assigned to the dielectric surface matters more: moving wall and surface together from 5 to 5.33 nm lowers $E_I$ by about 10 meV.

The model also keeps the bulk permittivity up to a sharp surface. The resulting error has not been estimated here, and it should matter most at the smallest radii in the table.

## Values computed for the example and the checks

```
eps_in, eps_out: 11.7, 1.0; mass: 0.30 m0
C = e^2/(4 pi eps0): 1.4400 eV nm
bulk donor radius a*: 2.064 nm
bulk donor energy Ry*: 29.82 meV
matching, potential inside/outside: 1.0000000
matching, normal displacement in/out: 1.000000
image number F: 5.4417; short form: 5.4417
curvature number s: 1.2759
far potential at 100 R over C/(eps_out z): 1.0083
growth of S near wall over plane image: 1.0247
solver, bulk energy: 0.99998 Ry*
bound-level law, error at R = 50 a*: 0.00005 Ry*
free-level remainder falls as R^-2.007
coefficient F*C/eps_in: 669.7 meV nm
R (nm) | E_I (meV) | large-R formula (meV) | (E_I-Ry*)R (meV nm)
  2.0 |   429.5 |   435.3 |   799.4
  3.0 |   297.1 |   291.5 |   801.8
  5.0 |   188.2 |   181.6 |   792.1
 10.0 |   105.8 |   103.1 |   759.5
 20.0 |    66.2 |    65.5 |   727.5
effective power of 1/R, 2 to 20 nm: 1.041
formal power at R = 0.00025 to 0.0005 a*: 0.471
Main case R = 5 nm:
U = C/(eps_in R): 24.61 meV; R/a*: 2.423
donor image attraction on axis W(0): 133.9 meV
electron self-image on axis: 67.0 meV
oscillator term: 17.9 meV
subband edge with images: 101.6 meV
subband edge, no mismatch: 29.4 meV
E_I: 188.2 meV = 0.1882 eV
E_I without dielectric mismatch: 52.9 meV
Neglected effects at R = 5 nm:
valley masses m_t, m_l: 0.19, 0.92 m0; cross mean 0.315 m0
E_I, valleys across the axis: 182.0 meV
E_I, valleys along the axis: 198.5 meV
E_I in thick oxide (eps 3.9): 87.4 meV
donor at R/2, electrostatic estimate: +5.0 meV
contact density over bulk: 1.61
rough bulk donor: 45 meV; cell shift 15.2 meV
central-cell shift in wire: 24 meV
wall leakage (4 eV): 0.33 nm, 6.5 % of R
kT at 300 K: 25.85 meV; thermal length 7.86 nm
doping 1e+17 cm^-3: one donor per 127 nm of wire
ionised fraction, wire: 10.0 %
ionised fraction, bulk: 88.1 %
```
